Term Weights and Promotion Energy of the Carbon sxyz Valence State

**The problem**

A carbon atom that forms four bonds can be described as starting from a valence state: the four valence electrons occupy the real orbitals s, x, y and z of the 2s and 2p shells, one in each, and their spins are random. "Random" means that the 2⁴ = 16 spin assignments have equal probability and no phase relation. With P_V the projector on the 16 corresponding Slater determinants, the state is the mixture

ρ = P_V/16.

This is not an energy eigenstate: as shown below, it is a mixture of terms with different energies, so no single level of the spectrum corresponds to it. Its mean energy can nevertheless be built from spectral terms. Spin-orbit coupling is neglected, so that L and S are good quantum numbers.

(a) Which terms of the configuration sp³ does ρ contain, and with what weights?

(b) What is the promotion energy, the mean energy of ρ above the ground term ³P of s²p²?

For (b), take these rough observed term energies above the ground term, rounded to two figures:

⁵S: 4.2 eV, ³D: 7.9 eV, ¹D: 12 eV, ³S: 13 eV.

**A first estimate from one exchange integral**

Within one configuration, the spins affect the energy through exchange integrals. For real orbitals a and b,

K_ab = (e²/4πε₀) ∫∫ a(r₁)b(r₁) a(r₂)b(r₂)/r₁₂ d³r₁ d³r₂.

Let all orbitals have a common size R, so that a(r) = R^(−3/2) f_a(r/R). With r = Ru, the four orbitals give R⁻⁶, the two volume elements give R⁶, and 1/r₁₂ gives R⁻¹. Hence

K_ab = κ_ab e²/(4πε₀R),

where the number κ_ab depends on the orbital shapes alone. For fixed shapes, all exchange splittings scale together as 1/R, so one measured gap would fix them all if the ratios of the κ_ab were known. The estimate below does without these ratios: it takes one integral from a measured gap and drops the other.

By symmetry there are two integrals, K_sp and K_pp, the second for two different p orbitals. In the mean energy of a determinant, a pair with parallel spins contributes J − K and a pair with antiparallel spins contributes J. Let Q be the sum of the core energy, the one-electron energies and the six Coulomb integrals J. There are three sp pairs and three pp pairs. With all spins parallel the state is ⁵S, and

E(⁵S) = Q − 3K_sp − 3K_pp.

With random spins each pair is parallel with probability 1/2, so

E_V = Q − (3/2)K_sp − (3/2)K_pp.

The difference is

E_V − E(⁵S) = (3/2)(K_sp + K_pp).

To find K_sp, turn over the s spin alone. The determinant s↓x↑y↑z↑ has three parallel pp pairs and no parallel sp pair, so its mean energy is Q − 3K_pp. It is a superposition of two terms. The ⁵S state with M_S = 1 is the sum of the four determinants with one spin down, divided by 2, so its weight here is (1/2)² = 1/4. The three parallel p electrons fill the p shell for one spin direction and have L = 0; coupled to the s electron they can give ⁵S and ³S and nothing else. The remaining 3/4 is therefore ³S:

(1/4)E(⁵S) + (3/4)E(³S) = Q − 3K_pp.

Inserting E(⁵S) gives

(3/4)E(³S) = (3/4)Q + (3/4)K_sp − (9/4)K_pp,

E(³S) = Q + K_sp − 3K_pp,

E(³S) − E(⁵S) = 4K_sp.

The observed gap gives K_sp = (13 − 4.2)/4 = 2.20 eV.

The estimate now neglects K_pp. The product of two p orbitals, such as xy, has four lobes of alternating sign, whereas the product sx has a dipolar pattern. One may therefore expect K_pp to be the smaller integral, an assumption to be examined below. The estimate is

E_V ≈ 4.2 + (3/2)(2.20) = 7.5 eV.

**Exact solution: the weights**

*The terms of sp³.* Begin with p³ and count determinants by M_L and M_S. For M_S = 3/2 the orbitals m = 1, 0, −1 are all filled with spin up, which gives one state with M_L = 0 and hence the term ⁴S. For M_S = 1/2 there are two spins up and one down. The up pair has total m equal to 1, 0 or −1, and so has the down electron. The nine sums are

M_L = 2, 1, 0, −1, −2 occurring 1, 2, 3, 2, 1 times.

One state with M_L = 0 belongs to ⁴S. The remaining numbers 1, 2, 2, 2, 1 are those of one D and one P term. Thus

p³ = ⁴S + ²D + ²P.

The s electron leaves L unchanged and couples its spin 1/2 to that of p³. It belongs to another subshell, so the Pauli principle removes nothing further:

sp³ = ⁵S + ³S + ³D + ¹D + ³P + ¹P.

Each term occurs once. The numbers of states (2S+1)(2L+1) are 5, 3, 15, 5, 9 and 3, with sum 40.

*A symmetry that selects the valence state.* Let C_x, C_y and C_z be rotations of the orbital part by 180° about the three axes; the spins are left alone. C_x leaves s and x unchanged and reverses the signs of y and z. A determinant of sp³ with occupation numbers n_x + n_y + n_z = 3 is therefore multiplied by

(−1)^(n_y+n_z) = (−1)^(3−n_x).

It is unchanged when n_x is odd. Likewise, invariance under C_y and C_z needs odd n_y and n_z. Since no occupation exceeds 2, all three must equal 1. The 16 determinants of the valence state thus span the whole subspace of sp³ that is invariant under the half-turns.

*Counting the invariant states.* A rotation does not lead out of a term, so the invariant states can be counted term by term. For given L the orbital components behave under rotations as follows.

- L = 0: the single component is invariant.
- L = 1: the components transform like x, y and z. Each changes sign under two of the half-turns, so none is invariant.
- L = 2: the components transform like xy, yz, zx, x² − y² and 3z² − r². The first three change sign under two half-turns each, and the last two are invariant.

The number n_L of invariant components is therefore 1, 0 and 2 for S, P and D. Each comes with 2S+1 spin states.

The projector P_T on a term commutes with the half-turns and hence with the projector on their invariant subspace, which within sp³ is P_V. The product P_V P_T is then itself a projector, on the invariant states of the term, and its trace is their number. The weight is

w(T) = Tr(ρP_T) = (2S+1)n_L/16.

This gives

w(⁵S) = 5·1/16 = 5/16,
w(³S) = 3·1/16 = 3/16,
w(³D) = 3·2/16 = 3/8,
w(¹D) = 1·2/16 = 1/8,
w(³P) = w(¹P) = 0.

The sum is (5 + 3 + 6 + 2)/16 = 1.

The spins alone provide a check. Four spins 1/2 have one state with M_S = 2, four with M_S = 1 and six with M_S = 0. They therefore form one quintet, 4 − 1 = 3 triplets and 6 − 4 = 2 singlets. The count above agrees: one ⁵S, one ³S with two components of ³D, and two components of ¹D.

**Exact solution: the energy**

The Hamiltonian commutes with L, S and parity. Since no term of sp³ occurs twice, H restricted to this configuration is a constant E(T) on each term, and

E_V = Tr(ρH) = Σ_T w(T)E(T).

Any coherence between different terms in a single determinant contributes nothing to this mean. In the real atom each term also contains admixtures of other configurations with the same L, S and parity. Using observed energies for E(T) means assigning each observed level to its leading sp³ term. The weights are exact for the configuration; this assignment is the approximation in the energy. It also fixes what the number means: the observed levels and the observed ground term include electron correlation, so the result is the energy of a valence state in which each term keeps its correlation. The bare determinants, measured from the correlated ground term, lie higher. In a frozen-core full configuration-interaction calculation in the small cc-pVDZ basis, their mean energy is 10.7 eV above the ground term, while the weighted correlated terms give 8.75 eV.

With the given data,

E_V = (5/16)(4.2) + (3/16)(13) + (3/8)(7.9) + (1/8)(12)
= 1.312 + 2.438 + 2.963 + 1.500
= 8.21 eV.

Rounding can shift 4.2 and 7.9 by at most 0.05 eV, and 12 and 13 by at most 0.5 eV. Weighted in the same way, these shifts add up to at most 0.19 eV. The promotion energy is thus about 8.2 eV, or about 790 kJ/mol, with an uncertainty of 0.2 eV from the rounding of the input.

The ³S and ¹D levels lie above the first ionization limit, which is roughly 11 eV. The ion left behind is ²P with odd parity. To conserve the odd parity of sp³, the outgoing electron must have even l. An s electron gives total L = 1, and a d electron gives L = 1, 2 or 3. The ¹D level can therefore decay by emitting a d electron, and its energy is the position of a resonance. The ³S level has no such channel to the ground term of the ion as long as L is conserved.

**Comparison of the two results**

The first estimate is 7.5 eV and the weighted mean is 8.21 eV, so the estimate is low by about 0.7 eV, or about 9% of the weighted mean. This difference contains the four levels with coefficients of size 5/16, 3/16, 3/8 and 1/8, so rounding of the input can shift it by up to 0.19 eV. To see why the estimate is low, write it in terms of the observed levels:

E(⁵S) + (3/8)[E(³S) − E(⁵S)] = (5/8)E(⁵S) + (3/8)E(³S).

These are the weights for three parallel p spins and a random s spin. The estimate has in effect left the p electrons in ⁴S, whereas random spins put half of the weight into ²D.

The cost of this can be expressed by exchange integrals. Inside the space of the 16 determinants, the exchange part of the repulsion interchanges the spins of two electrons. The operator for this interchange is 1/2 + 2s_i·s_j, which is +1 for a triplet pair and −1 for a singlet pair. Hence

H = Q − Σ_(i<j) K_ij(1/2 + 2s_i·s_j).

The half-turns and parity prevent H from connecting this space to other occupations of the four orbitals. Let S_p be the total spin of the p electrons. Then

Σ_pp s_i·s_j = [S_p(S_p+1) − 9/4]/2,

which is 3/4 for S_p = 3/2 and −3/4 for S_p = 1/2. For the s electron,

s_s·S_p = [S(S+1) − S_p(S_p+1) − 3/4]/2,

which is 3/4, −5/4, 1/4 and −3/4 for ⁵S, ³S, ³D and ¹D. The exchange energy is −K_sp(3/2 + 2s_s·S_p) − K_pp(3/2 + 2Σ_pp s_i·s_j). The two S terms come out as before, and the D terms are

E(³D) = Q − 2K_sp,
E(¹D) = Q.

The mean of the D terms, weighted by spin multiplicity, is

[3E(³D) + E(¹D)]/4 = Q − (3/2)K_sp.

The corresponding mean of the S terms is

[5E(⁵S) + 3E(³S)]/8 = Q − (3/2)K_sp − 3K_pp.

The first lies 3K_pp above the second. Since half of the weight is in D, the estimate misses (3/2)K_pp, the term that was dropped. The observed shortfall of 0.7 ± 0.2 eV corresponds to K_pp ≈ 0.5 eV, with a rounding limit of ±0.13 eV, which is indeed small beside K_sp = 2.20 eV.

The D terms also give a second value of K_sp, from E(¹D) − E(³D) = 2K_sp:

K_sp = (12 − 7.9)/2 = 2.05 eV.

The rounding limits are ±0.14 eV for the value from the S terms and ±0.28 eV for the value from the D terms. The two agree within these limits. With four levels and three parameters Q, K_sp and K_pp, this is the one relation the model predicts among these four levels, and it holds at the accuracy of the rounded data. The model is less successful outside them: it also gives E(¹P) − E(³P) = 2K_sp, and the observed P levels, at about 9.3 and 14.9 eV, correspond to K_sp ≈ 2.8 eV. The K_sp found in this way is a fitted, effective value; the integral calculated from Hartree-Fock orbitals below is considerably larger.

**A calculated atom**

The same quantities can be calculated without observed levels. The orbitals are taken from a restricted open-shell Hartree-Fock calculation of ⁵S in the cc-pVTZ basis, and the 1s core is kept frozen for all sp³ terms. The zero of energy is a separately relaxed Hartree-Fock ³P ground state. The results are

⁵S: 2.45 eV, ³D: 8.13 eV, ¹D: 14.58 eV, ³S: 15.34 eV.

The mean over the 16 determinants and the weighted mean of the terms are both 8.515 eV. The integrals are K_sp = 3.22 eV and K_pp = 0.82 eV, so K_pp is about a quarter of K_sp, in support of the assumption behind the estimate. These values are converged in the basis to about 0.01 eV: in the larger cc-pV5Z basis ⁵S moves from 2.449 to 2.435 eV, ³D from 8.134 to 8.125 eV, the mean from 8.515 to 8.507 eV and K_sp from 3.223 to 3.227 eV. The third decimal used here and below serves only to follow the arithmetic.

The calculated promotion energy is about 0.3 eV above the value from observed terms, which is itself uncertain by 0.2 eV, but this closeness does not mean that the individual terms are accurate. Relative to the rounded observations, the errors of ⁵S, ³S, ³D and ¹D are −1.75, +2.34, +0.23 and +2.58 eV, where the rounding of the data leaves the first and third uncertain by 0.05 eV and the second and fourth by 0.5 eV. Multiplied by the weights they become −0.55, +0.44, +0.09 and +0.32 eV, and they largely cancel. The finite basis is not the cause of these errors, since enlarging it moves the values by only about 0.01 eV. The calculation leaves out electron correlation, relativity and the relaxation of the orbitals for the sp³ terms other than ⁵S. The numbers given here do not separate these three causes.

**Other mixtures**

The weights depend on both the orbital occupation and the spin average. If all 40 states of sp³ were equally likely, each term would have the weight (2S+1)(2L+1)/40. Compared with this, the valence state multiplies the weight by

(40/16)·n_L/(2L+1),

which is 5/2 for S terms, 0 for P terms and 1 for D terms. With the calculated energies, including 9.775 eV for ³P and 16.221 eV for ¹P, the average over the configuration is

[5(2.449) + 3(15.342) + 15(8.134) + 5(14.580) + 9(9.775) + 3(16.221)]/40 = 9.75 eV.

This is 1.23 eV above the valence state.

Fixed spins also change the result. The determinant s↓x↑y↑z↑ is 1/4 ⁵S and 3/4 ³S. With the observed terms its mean energy is (1/4)(4.2) + (3/4)(13) = 10.8 eV, well above the 8.2 eV for random spins. With all four spins up the state is pure ⁵S, at 4.2 eV.

Finally, the weights do not carry over to four singly occupied tetrahedral hybrids with random spins. Each hybrid contains a part of s. When hybrids with opposite spins are occupied, the determinant includes parts with both s↑ and s↓ filled, which belong to s²p², and parts with no s electron, which belong to p⁴. Averaged over the 16 spin assignments, the weights are 5/8 for sp³, 3/16 for s²p² and 3/16 for p⁴. The numerical output below lists the term weights of the sxyz valence state, with the rough observed and the cc-pVTZ term energies.

Computed values

```
Weights from L^2 and S^2 projectors
  5S: states  5, invariant 5, weight 0.3125
  3S: states  3, invariant 3, weight 0.1875
  3D: states 15, invariant 6, weight 0.3750
  1D: states  5, invariant 2, weight 0.1250
  3P: states  9, invariant 0, weight 0.0000
  1P: states  3, invariant 0, weight 0.0000
Four spins: quintets, triplets, singlets = 1 3 2
Rough observed terms above ground 3P (two figures)
  5S: 4.2 eV, rounding +/- 0.05 eV, weighted part 1.312 eV
  3S: 13 eV, rounding +/- 0.50 eV, weighted part 2.438 eV
  3D: 7.9 eV, rounding +/- 0.05 eV, weighted part 2.963 eV
  1D: 12 eV, rounding +/- 0.50 eV, weighted part 1.500 eV
Promotion energy, rough observed terms: 8.21 eV
Largest error from input rounding: 0.19 eV
Promotion energy converted: 792 kJ/mol
K_sp from observed S terms: 2.20 +/- 0.14 eV
K_sp from observed D terms: 2.05 +/- 0.28 eV
Hartree-Fock orbitals, cc-pVTZ, above relaxed ROHF 3P
  5S: 2.449 eV
  3S: 15.342 eV
  3D: 8.134 eV
  1D: 14.580 eV
  3P: 9.775 eV
  1P: 16.221 eV
K_sp computed: 3.223 eV
K_pp computed: 0.820 eV
Promotion, mean of 16 determinants: 8.515 eV
Promotion, weighted term energies: 8.515 eV
Ground-state orbital relaxation: 0.146 eV
```
